# Mass transfer under a spinning etchant film: one profile, one unknown length

An oxidant solution falls on the centre of a spinning wafer and strips a copper seed layer. The film thins as it runs outward, and the supply of oxidant to the metal changes with radius. This guide finds that change from a model with one concentration shape and one unknown thickness. It then puts the model beside the full convection-diffusion solution. Try each **Predict** before you read on.

## 1. Premises and conventions

The radius is $r$, the height above the wafer is $z$, and $\omega$ is the angular speed in radians per unit time. The volume flow $Q$ is the same through every cylinder around the axis. The kinematic viscosity $\nu$ and the oxidant diffusivity $D$ are constant.

The model rests on these premises:

- The flow is steady, laminar and axisymmetric, and the liquid turns with the wafer.
- Viscous drag balances the centrifugal force. Convective acceleration and the Coriolis force are dropped.
- The liquid does not slip at the wafer, and its free surface carries no shear stress.
- The metal consumes each oxidant molecule that reaches it, so the oxidant concentration is zero at $z=0$.
- Fresh liquid of concentration $c_b$ enters at the axis, and the seed covers the wafer from the axis outward.
- Oxidant diffuses along $z$, and radial diffusion is dropped.
- The depleted layer is thin compared with the film.

Write the concentration as $c=c_b(1-\theta)$. The depletion $\theta$ is 1 at the metal and 0 in fresh liquid. The mass-transfer coefficient $k$ is defined by

$$\text{oxidant flux to the metal}=k\,c_b,\qquad k=-D\left.\frac{\partial\theta}{\partial z}\right|_{z=0}.$$

## 2. The film sets the shear

The radial force balance is $\nu\,\partial^2u/\partial z^2=-\omega^2r$. With no slip at $z=0$ and no stress at $z=h$, the radial velocity is

$$u=\frac{\omega^2r}{\nu}\left(hz-\frac{z^2}{2}\right).$$

Its integral over the film is $\omega^2rh^3/(3\nu)$. Multiplying by the circumference $2\pi r$ gives $Q$, so

$$h=\left(\frac{3\nu Q}{2\pi r^2\omega^2}\right)^{1/3}.$$

**Predict.** The film gets thinner outward, while the centrifugal force grows. Does the wall shear rate rise or fall with $r$?

The wall shear rate is $\gamma=\omega^2rh/\nu$. The factor $r$ outweighs the factor $r^{-2/3}$ from $h$, and the shear rate rises:

$$\gamma=g\,r^{1/3},\qquad g=\left(\frac{3Q\omega^4}{2\pi\nu^2}\right)^{1/3}.$$

Inside the thin depleted layer the velocity is taken as $u=\gamma z$.

## 3. The smallest model: a wedge of depletion

Let the depletion fall along a straight line,

$$\theta=1-\frac{z}{\delta(r)}\quad(0\le z\le\delta),\qquad \theta=0\quad(z>\delta).$$

The thickness $\delta(r)$ is the one unknown. The slope at the wall gives $k=D/\delta$.

**Predict.** If the shear rate rises with $r$, must $k$ rise as well? Keep your answer until the end of this section.

The oxidant flow through a cylinder of radius $r$ is $c_b(Q-F)$, where

$$F=2\pi r\int_0^\delta\gamma z\,\theta\,dz=2\pi r\gamma\delta^2\int_0^1\eta(1-\eta)\,d\eta=\frac{2\pi r\gamma\delta^2}{6}.$$

A ring of width $dr$ removes $2\pi r\,k\,c_b\,dr$ of oxidant per unit time. Hence $dF/dr=2\pi rk$, or

$$\frac{d}{dr}\left(r\gamma\delta^2\right)=\frac{6Dr}{\delta}.$$

Solve this for a power law $\gamma=b\,r^p$ with $0\le p\le1$, since two values of $p$ will be needed. Put $X=r\gamma\delta^2=b\,r^{1+p}\delta^2$. Then $1/\delta=\sqrt{b\,r^{1+p}/X}$, and the variables separate:

$$X^{1/2}\,dX=6Db^{1/2}r^{(3+p)/2}\,dr.$$

Fresh liquid at the axis means $X=0$ at $r=0$. Integration gives

$$X^{3/2}=\frac{18\,D\,b^{1/2}}{5+p}\,r^{(5+p)/2},$$

and therefore

$$\delta^3=\frac{18\,D}{(5+p)\,b}\,r^{1-p}.$$

For the film, $p=1/3$ and $b=g$. The number $18/(5+p)$ becomes $27/8$, whose cube root is $3/2$:

$$\delta=\frac32\left(\frac Dg\right)^{1/3}r^{2/9},\qquad k_{\text{wedge}}=\frac23\,D^{2/3}g^{1/3}r^{-2/9}.$$

So $k$ falls outward although the shear rate rises. The depleted layer thickens on its way out, and the growing shear does not stop it.

## 4. The full equation has the same length

The wedge obeys the balance over a ring. The full thin-layer equation must hold at each height:

$$u\frac{\partial\theta}{\partial r}+w\frac{\partial\theta}{\partial z}=D\frac{\partial^2\theta}{\partial z^2}.$$

Continuity fixes the vertical velocity,

$$w=-\frac{z^2}{2r}\frac{d(r\gamma)}{dr}.$$

**Predict.** Which parts of the wedge result can survive when the straight line is replaced by the true profile: the powers, the prefactor, or both?

Try $\theta=f(\eta)$ with $\eta=z/\delta(r)$. Inserting it and multiplying by $\delta^2/D$ gives

$$f''=-\frac{\eta^2}{D}\left[\gamma\delta^2\frac{d\delta}{dr}+\frac{\delta^3}{2r}\frac{d(r\gamma)}{dr}\right]f'.$$

Now take the wedge balance of Section 3 and multiply it by $\delta/(2r)$. Its left side becomes the bracket above, and its right side becomes $3D$. The thickness found from the wedge thus turns the partial differential equation into

$$f''=-3\eta^2f',\qquad f(0)=1,\qquad f(\infty)=0.$$

One integration gives $f'\propto e^{-\eta^3}$. Since $\int_0^\infty e^{-\eta^3}d\eta=\Gamma(4/3)$,

$$f'(\eta)=-\frac{e^{-\eta^3}}{\Gamma(4/3)}.$$

The wall slope is $1/\Gamma(4/3)$ instead of 1, while $\delta(r)$ is unchanged. The powers survive, and the prefactor is divided by $\Gamma(4/3)=$ 0.893:

$$\boxed{k=\frac{2}{3\,\Gamma(4/3)}\,D^{2/3}g^{1/3}r^{-2/9}}$$

The prefactor is 0.747, against 0.667 for the wedge. This is the axisymmetric Lévêque result for the film.

| Quantity | Wedge | Full profile |
|---|---|---|
| Length $\delta$ | $\tfrac32(D/g)^{1/3}r^{2/9}$ | the same |
| Wall slope $-f'(0)$ | 1 | 1.12 |
| Prefactor of $k$ | 0.667 | 0.747 |
| Power of $r$ in $k$ | $-2/9$ | $-2/9$ |

## 5. What the tool settings do

Insert $g$ into the boxed law:

$$k=\frac{2}{3\,\Gamma(4/3)}\left(\frac{3}{2\pi}\right)^{1/9}D^{2/3}\,\omega^{4/9}\,Q^{1/9}\,\nu^{-2/9}\,r^{-2/9}.$$

**Predict.** You double the spin speed. By what factor would you have to raise the dispense flow instead to get the same gain in $k$?

Doubling $\omega$ multiplies $k$ by $2^{4/9}=$ 1.36. Doubling $Q$ multiplies it by $2^{1/9}=$ 1.08. Matching the speed change needs $Q$ to grow by a factor $2^4=16$.

Neither setting changes the power of $r$. Within these premises, the ratio of $k$ at two radii is independent of speed, flow, viscosity and diffusivity.

## 6. Numbers for a model seed etch

Take a wafer of radius $R=$ 100 mm, turning at 8 revolutions per second under a flow of 25 cm³/s. The liquid is a model etchant with assumed $\nu=$ 10 mm²/s, assumed $D=$ 0.00005 mm²/s and an assumed oxidant density $c_b=$ 6 × 10¹⁸ cm⁻³. One oxidant molecule is assumed to remove one metal atom.

For calculation it helps to write $g\,r^{-2/3}=\gamma/r$, which gives

$$\delta=\frac32\left(\frac{Dr}{\gamma}\right)^{1/3},\qquad k=\frac{D}{\Gamma(4/3)\,\delta}.$$

**Predict.** From half the radius to the edge, $r$ doubles. By what factor does $k$ change?

| Quantity | $r=$ 50 mm | $r=$ 100 mm |
|---|---|---|
| Film thickness $h$ (µm) | 266 | 168 |
| Wall shear rate $\gamma$ (s⁻¹) | 3360 | 4240 |
| Length $\delta$ (µm) | 13.6 | 15.8 |
| $k$ from the wedge (µm/s) | 3.68 | 3.15 |
| $k$ from the full profile (µm/s) | 4.12 | 3.53 |

The factor is $2^{-2/9}=$ 0.857. At the edge the model removes $k\,c_b=$ 21.2 metal atoms per nm² per second.

The wafer average follows from the same power law:

$$\bar k=\frac{2}{R^2}\int_0^Rk(r)\,r\,dr=\frac98\,k(R).$$

The share of the oxidant that the wafer consumes is $\pi R^2\bar k/Q$, here 0.499 percent.

Now check the straight-line velocity. With the parabolic film profile, $u=\gamma\left(z-z^2/(2h)\right)$, the wedge carries

$$F=\frac{2\pi r\gamma\delta^2}{6}\left(1-\frac{\delta}{4h}\right).$$

At the edge $\delta/h$ is 0.0944. For the same $\delta$, the curvature lowers the carried depletion by 2.36 percent. The ratio $\delta/h$ grows as $r^{8/9}$, so the thin-layer premise is most strained at the edge.

## 7. Change the shear and recover Levich

Suppose that an infinite disk turns in a deep liquid that is at rest far away. The von Kármán solution for this laminar flow has a wall shear rate linear in radius:

$$\gamma=a\,r,\qquad a=\beta\,\omega^{3/2}\nu^{-1/2},$$

with the numerical constant $\beta=$ 0.51023 taken from that solution.

**Predict.** Use $\delta^3=18Dr^{1-p}/[(5+p)b]$ with $p=1$. What happens to the dependence on radius?

It disappears, since $r^{1-p}=1$. The length is $\delta=(3D/a)^{1/3}$. The full profile of Section 4 then gives

$$k=\frac{\beta^{1/3}}{3^{1/3}\,\Gamma(4/3)}\,D^{2/3}\omega^{1/2}\nu^{-1/6}.$$

The prefactor is 0.620, and this is the Levich value for a depleted layer thin enough to lie in the linear part of the velocity profile. The wedge again differs from it by the factor $\Gamma(4/3)$.

| | Draining film | Disk in deep liquid |
|---|---|---|
| Shear rate | $\propto r^{1/3}$ | $\propto r$ |
| $k$ against radius | $r^{-2/9}$ | uniform |
| $k$ against speed | $\omega^{4/9}$ | $\omega^{1/2}$ |
| $k$ against flow | $Q^{1/9}$ | no dispense flow enters |

For the $\omega$, $\nu$ and $D$ of Section 6, the disk formula gives 4.07 µm/s at every radius. Its premise is a liquid deep compared with $\sqrt{\nu/\omega}=$ 446 µm. The film at both tabulated radii is thinner than this length, so the premise of the disk formula fails there.

## 8. Three problems

**Problem 1: a cleared centre.** The seed has gone from $r<r_0$ and still covers the rest. The bare centre consumes no oxidant. Will the edge receive more oxidant or less than before?

*Solution.* The integral for $X^{3/2}$ now starts at $r_0$. It contains $r^{8/3}-r_0^{8/3}$ in place of $r^{8/3}$. The length shrinks, and

$$k(r;r_0)=k(r)\left[1-\left(\frac{r_0}{r}\right)^{8/3}\right]^{-1/3}\qquad(r>r_0).$$

The edge receives more. For $r_0=R/2$ its $k$ rises by the factor 1.06. The profile $f$ still applies, because Section 4 used the differential balance and not its starting radius.

**Problem 2: another shape.** Replace the wedge by $\theta=(1-\eta)^2$ for $0\le\eta\le1$, where $\eta=z/\delta_2$ and $\delta_2$ is a new unknown length. Which powers change, and what is the new prefactor?

*Solution.* For a fixed shape with wall slope $s$ and integral $I=\int\eta\,\theta\,d\eta$, the ring balance is

$$\frac{d}{dr}\left(r\gamma\delta_2^2\right)=\frac{s}{I}\,\frac{Dr}{\delta_2}.$$

The wedge has $s/I=6$, so $\delta_2^3=(s/6I)\,\delta^3$. With $k=Ds/\delta_2$ this gives

$$k=(6s^2I)^{1/3}\,k_{\text{wedge}}.$$

No power changes. Here $s=2$ and $I=1/12$, so the factor is $2^{1/3}$ and the prefactor is 0.840. The full result lies between the wedge and this curve. Inserting the full profile, with $s=1/\Gamma(4/3)$ and $I=1/[6\,\Gamma(4/3)]$, returns the factor $1/\Gamma(4/3)$.

**Problem 3: a shear law for uniform supply.** Among the power laws $\gamma=b\,r^p$ with $0\le p\le1$, which one gives the same $k$ at every radius?

*Solution.* Since $k\propto1/\delta\propto r^{-(1-p)/3}$, uniform supply requires $p=1$. The draining film has $p=1/3$, and the missing $2/3$ in the shear exponent becomes the $-2/9$ in the mass-transfer law.